# Domain-Wall Resistance from Spin Mistracking: the Levy–Zhang Mechanism: test program

```python
# Excess resistivity of a smooth magnetic domain wall from spin mistracking.
# Result under test, to order xi^2, with D = (rho_up-rho_dn)^2/(rho_up*rho_dn):
#   current in the wall plane (CIW):  d_rho/rho0 = xi^2/5 * D
#   current through the wall (CPW):   d_rho/rho0 = xi^2/5 * D * B,
#   B = 3 - (10/3)*eta*sqrt(rho_up*rho_dn)/(rho_up+rho_dn)
# xi  = hbar^2 theta' k_F/(4 m J): spin mixing amplitude at the Fermi level
# J   = half the exchange splitting; theta' = turning rate of magnetization
# eta = correlation of the impurity amplitudes seen by the two spins
# rho_up, rho_dn = channel resistivities, proportional to 1/tau_up, 1/tau_dn
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
I2 = np.eye(2)


def formula(xi, ratio, eta):
    """Relative excess (CIW, CPW) for ratio = rho_dn/rho_up."""
    contrast = (ratio - 1)**2 / ratio
    bracket = 3 - 10 / 3 * eta * np.sqrt(ratio) / (1 + ratio)
    return xi**2 / 5 * contrast, xi**2 / 5 * contrast * bracket


def spiral_conductivity(j, q, ratio, eta):
    """Boltzmann conductivity (through, in plane) of a uniform spiral.
    Units: k_F = 1, hbar^2/2m = 1, so E_F = 1; j = J/E_F, q = theta'/k_F.
    Fermi surfaces and spinors are those of the actual spiral bands, and
    the electron density is held at its value in the uniform domain."""
    t, wt = np.polynomial.legendre.leggauss(32)

    def surfaces(mu):
        m = mu - q**2 / 4
        root = np.sqrt(q**2 * m + q**4 / 4 + j**2)
        out = []
        for s in (1, -1):
            kmax = np.sqrt(m + q**2 / 2 + s * root)
            kx = kmax * t
            split = np.sqrt(j**2 + q**2 * kx**2)
            out.append((s, kx, kmax * wt, m - kx**2 + s * split, split))
        return out

    density = 4 / 3 * ((1 + j)**1.5 + (1 - j)**1.5)
    mu = brentq(lambda u: sum(np.sum(b[2] * b[3]) for b in surfaces(u))
                - density, 0.8, 1.2, xtol=1e-15, rtol=1e-14)
    kx, w, kp2, vx, spinors = [], [], [], [], []
    for s, k, weight, perp2, split in surfaces(mu):
        h = -(q / j) * k[:, None, None] * SY - SZ
        spinors.append(np.linalg.eigh(h)[1][:, :, 0 if s == 1 else 1])
        kx.append(k)
        w.append(weight)
        kp2.append(perp2)
        vx.append(2 * k - s * q**2 * k / split)
    w, kp2, vx = map(np.concatenate, (w, kp2, vx))
    chi = np.concatenate(spinors)
    v_up = np.sqrt(1 + j)
    v_dn = np.sqrt((1 - j) * ratio)
    prob = np.zeros((len(w), len(w)))
    for sign in (1, -1):       # two impurity kinds give any correlation eta
        amp = np.sqrt((1 + sign * eta) / 2) * np.array([v_up, sign * v_dn])
        prob += np.abs((chi.conj() * amp) @ chi.T)**2
    rate = prob @ w
    collision = np.diag(rate) - prob * w
    g = np.linalg.lstsq(collision, vx, rcond=1e-12)[0]
    return np.sum(w * vx * g), np.sum(w * 2 * kp2 / rate)


def spiral_excess(j, xi, ratio, eta):
    clean = spiral_conductivity(j, 0.0, ratio, eta)
    wall = spiral_conductivity(j, 2 * j * xi, ratio, eta)
    return clean[1] / wall[1] - 1, clean[0] / wall[0] - 1


def matrix_excess(xi, r_up, r_dn, omega):
    """Excess (CIW, CPW) from the spin-density-matrix kinetic equation,
    without projection on bands; omega = 2J/hbar, in the units of rates."""
    x, w = np.polynomial.legendre.leggauss(16)
    w = w / 2
    amp = np.diag(np.sqrt([r_up, r_dn]))
    gam = amp @ amp
    gain = np.kron(amp, amp)
    one = I2.reshape(4)
    inverses = []
    for c in x:
        h = -omega / 2 * (SZ + 2 * xi * c * SY)
        loss = 1j * (np.kron(h, I2) - np.kron(I2, h.T))
        loss = loss + (np.kron(gam, I2) + np.kron(I2, gam)) / 2
        inverses.append(np.linalg.inv(loss))
    inv = np.array(inverses)
    mean_inv = np.einsum('i,ijk->jk', w, inv)
    source = np.einsum('i,ijk,k->j', w * x, inv, one)
    mean_g = np.linalg.lstsq(np.eye(4) - mean_inv @ gain, source,
                             rcond=1e-12)[0]
    through = in_plane = 0.0
    for c, weight, li in zip(x, w, inv):
        g = li @ (c * one + gain @ mean_g)
        through += 3 * weight * c * (g[0] + g[3]).real
        g = li @ one
        in_plane += 3 * weight * (1 - c**2) / 2 * (g[0] + g[3]).real
    clean = 1 / r_up + 1 / r_dn
    return clean / in_plane - 1, clean / through - 1


def layered_conductivity(xi_profile, length, r_up, r_dn, exchange=0.0):
    """Space-resolved two-band Boltzmann equation, periodic in x, v_F = 1.
    exchange = rate of momentum exchange between the two channels."""
    n = len(xi_profile)
    c, w = np.polynomial.legendre.leggauss(8)
    c2, w2 = np.tile(c, 2), np.tile(w / 2, 2)
    wave = 2j * np.pi * np.fft.fftfreq(n, length / n)
    deriv = np.fft.ifft(wave[:, None] * np.fft.fft(np.eye(n), axis=0),
                        axis=0).real
    system = np.kron(deriv, np.diag(c2))
    swap = exchange * np.kron(np.array([[1, -1], [-1, 1]]), np.eye(8))
    for i, xi in enumerate(xi_profile):
        half = np.arctan(2 * xi * c) / 2
        upper = np.stack([np.cos(half), 1j * np.sin(half)], axis=1)
        lower = np.stack([1j * np.sin(half), np.cos(half)], axis=1)
        chi = np.concatenate([upper, lower])
        prob = np.abs((chi.conj() * np.sqrt([r_up, r_dn])) @ chi.T)**2
        block = slice(16 * i, 16 * i + 16)
        system[block, block] += np.diag(prob @ w2) - prob * w2 + swap
    g = np.linalg.lstsq(system, np.tile(c2, n), rcond=1e-12)[0]
    return 3 * np.sum(np.tile(w2 * c2, n) * g) / n


def precess(lam, x_end):
    """Spin carried through theta' = sech(x) in the laboratory frame;
    lam = J*Delta/(hbar*v), x in units of the wall parameter Delta."""
    def rhs(x, chi):
        th = 2 * np.arctan(np.exp(x))
        cs, sn = np.cos(th), np.sin(th)
        return 1j * lam * np.array([cs * chi[0] + sn * chi[1],
                                    sn * chi[0] - cs * chi[1]])
    start = np.array([1.0, 0.0], dtype=complex)
    return solve_ivp(rhs, (-20, x_end), start, method='DOP853',
                     rtol=1e-9, atol=1e-11).y[:, -1]


# --- Test: rotation to the local axis, applied to the full Hamiltonian
x, k, q, J = sp.symbols('x k q J', real=True)
u, d = sp.symbols('u d')
rot = sp.Matrix([[sp.cos(q*x/2), -sp.sin(q*x/2)],
                 [sp.sin(q*x/2), sp.cos(q*x/2)]])
spin = sp.Matrix([u, d])
psi = rot * spin * sp.exp(sp.I * k * x)
field = sp.Matrix([[sp.cos(q*x), sp.sin(q*x)], [sp.sin(q*x), -sp.cos(q*x)]])
lab = -psi.diff(x, 2) - J * field * psi
sy = sp.Matrix([[0, -sp.I], [sp.I, 0]])
local = (k**2 + q**2/4) * sp.eye(2) - q*k*sy - J*sp.diag(1, -1)
difference = (lab - rot * local * spin * sp.exp(sp.I*k*x)) * sp.exp(-sp.I*k*x)
for entry in difference:
    assert sp.simplify(sp.expand(entry.rewrite(sp.exp))) == 0

# --- Test: tilt in the wall and loss of tracking after it
mid = precess(8.0, 0.0)
tilt_numeric = 2 * (np.conj(mid[0]) * mid[1]).imag
tilt_formula = 1 / (2 * 8.0)
assert abs(tilt_numeric / tilt_formula - 1) < 0.02  # next order: 1/(2 lam)^2
lost_numeric = abs(precess(0.5, 20.0)[0])**2
lost_formula = 1 / np.cosh(np.pi * 0.5)**2
assert abs(lost_numeric - lost_formula) < 1e-5

# --- Test: both formulas against the Boltzmann equation of the spiral
worst = 0.0
for ratio in (0.3, 2.0, 5.0, 12.0):
    for eta in (1.0, 0.0, -1.0):
        numeric = spiral_excess(1e-4, 0.01, ratio, eta)
        derived = formula(0.01, ratio, eta)
        for a, b in zip(numeric, derived):
            worst = max(worst, abs(a / b - 1))
assert worst < 0.01      # remaining terms: order xi^2 and J/E_F
bracket_numeric = np.divide(*spiral_excess(1e-4, 0.01, 5.0, 1.0)[::-1])
bracket_formula = np.divide(*formula(0.01, 5.0, 1.0)[::-1])
bracket_plus_ten = 3 + 10 * np.sqrt(5.0) / 6
assert abs(bracket_numeric - bracket_plus_ten) > 1

# --- Test: both formulas against the density-matrix equation
matrix_result = matrix_excess(0.01, 0.5, 2.5, 300.0)
for a, b in zip(matrix_result, formula(0.01, 5.0, 1.0)):
    assert abs(a / b - 1) < 0.01

# --- Test: excess adds locally in a wall thinner than the mean free path
length, width, peak = 6.0, 0.3, 0.02
grid = (np.arange(49) / 49 - 0.5) * length
profile = peak / np.cosh(grid / width)
sigma = layered_conductivity(profile, length, 0.5, 2.5)
layer_numeric = ((1 / 0.5 + 1 / 2.5) / sigma - 1) * length
layer_formula = formula(peak, 5.0, 1.0)[1] * 2 * width
assert abs(layer_numeric / layer_formula - 1) < 0.01

# --- Worked example: rough parameters of a cobalt-based racetrack
k_f, exch, delta = 10e9, 0.5 * const.e, 3e-9
rho0, ratio, eta = 15e-8, 5.0, 1.0
area = 100e-9 * 10e-9
hbar, mass = const.hbar, const.m_e
e_f = hbar**2 * k_f**2 / (2 * mass)
v_f = hbar * k_f / mass
rho_up, rho_dn = rho0 * (1 + ratio) / ratio, rho0 * (1 + ratio)
n_spin = k_f**3 / (6 * np.pi**2)
tau_up, tau_dn = (mass / (n_spin * const.e**2 * r) for r in (rho_up, rho_dn))
d_eq = np.pi**2 * delta / 2
xi_peak = hbar**2 * k_f / (4 * mass * exch * delta)
xi_eq = np.pi * hbar**2 * k_f / (4 * mass * exch * d_eq)
ciw, cpw = formula(xi_eq, ratio, eta)
ra = cpw * rho0 * d_eq
j_rel = exch / e_f
small = 0.01
base = formula(small, ratio, eta)
band = spiral_excess(j_rel, small, ratio, eta)
order = spiral_excess(1e-4, xi_peak, ratio, eta)
order_base = formula(xi_peak, ratio, eta)
gap = 2 * exch / const.e
width_up, width_dn = (hbar / t / const.e for t in (tau_up, tau_dn))
broad = matrix_excess(small, width_up, width_dn, gap)
lost = 1 / np.cosh(np.pi * exch * delta / (hbar * v_f))**2
rho_mix = 5e-8
rates = (rho_up / rho0, rho_dn / rho0)


def wall_part(mix):
    with_wall = layered_conductivity([small], 1.0, *rates, mix)
    return 1 / with_wall - 1 / layered_conductivity([0.0], 1.0, *rates, mix)


mix_factor = wall_part(rho_mix / rho0) / wall_part(0.0)
amr = 0.01
ra_amr = amr * rho0 * 2 * delta

print("TESTS")
print(f"mid-wall tilt, J*Delta/(hbar v)=8: integrated {tilt_numeric:.5f}, "
      f"first order {tilt_formula:.5f}")
print(f"lost tracking, J*Delta/(hbar v)=0.5: integrated {lost_numeric:.5f}, "
      f"formula {lost_formula:.5f}")
print(f"largest relative deviation, spiral Boltzmann vs formulas: {worst:.1e}")
print(f"CPW/CIW bracket, ratio 5, eta 1: numerical {bracket_numeric:.4f}, "
      f"derived {bracket_formula:.4f}, 3+10 form {bracket_plus_ten:.4f}")
print(f"density matrix / formula: CIW {matrix_result[0]/base[0]:.4f}, "
      f"CPW {matrix_result[1]/base[1]:.4f}")
print(f"thin wall (Delta = {width*0.5:.2f} majority mean free path): "
      f"numerical/local sum = {layer_numeric/layer_formula:.4f}")
print("EXAMPLE INPUTS (rough)")
print(f"k_F = {k_f*1e-9:.1f} nm^-1, J = {exch/const.e:.2f} eV, "
      f"Delta = {delta*1e9:.1f} nm")
print(f"rho0 = {rho0*1e8:.1f} uOhm cm, rho_dn/rho_up = {ratio:.1f}, "
      f"eta = {eta:.0f}, cross-section = {area*1e18:.0f} nm^2")
print("EXAMPLE RESULTS")
print(f"E_F = {e_f/const.e:.3f} eV, v_F = {v_f:.3e} m/s")
print(f"rho_up = {rho_up*1e8:.1f} uOhm cm, rho_dn = {rho_dn*1e8:.1f} uOhm cm")
print(f"tau_up = {tau_up*1e15:.2f} fs, tau_dn = {tau_dn*1e15:.2f} fs")
print(f"mean free paths: up {v_f*tau_up*1e9:.2f} nm, "
      f"down {v_f*tau_dn*1e9:.2f} nm")
print(f"equivalent linear width d = {d_eq*1e9:.2f} nm")
print(f"xi: peak {xi_peak:.4f}, equivalent linear wall {xi_eq:.4f}")
print(f"contrast D = {(ratio-1)**2/ratio:.3f}, bracket B = {cpw/ciw:.4f}")
print(f"relative excess over d: CIW {100*ciw:.3f} %, CPW {100*cpw:.3f} %")
print(f"CPW excess for eta = 0: {100*formula(xi_eq, ratio, 0)[1]:.3f} %, "
      f"eta = -1: {100*formula(xi_eq, ratio, -1)[1]:.3f} %")
print(f"CPW resistance-area product = {ra*1e18:.2f} mOhm nm^2 x 1000")
print(f"CPW resistance of one wall = {ra/area*1e3:.3f} mOhm")
print("NEGLECTED EFFECTS (factor on the excess unless stated)")
print(f"finite J/E_F = {j_rel:.3f}: CIW {band[0]/base[0]:.3f}, "
      f"CPW {band[1]/base[1]:.3f}")
print(f"higher orders in xi at the wall centre: CIW "
      f"{order[0]/order_base[0]:.3f}, CPW {order[1]/order_base[1]:.3f}")
print(f"hbar/tau: up {width_up:.3f} eV, down {width_dn:.3f} eV; 2J = "
      f"{gap:.2f} eV")
print(f"lifetime broadening: CIW {broad[0]/base[0]:.3f}, "
      f"CPW {broad[1]/base[1]:.3f}")
print(f"probability of lost tracking at v_F = {lost:.1e}")
print(f"channel exchange, assumed {rho_mix*1e8:.1f} uOhm cm: "
      f"CPW {mix_factor:.3f}")
print(f"Neel-wall AMR, assumed {100*amr:.1f} %: {ra_amr/area*1e3:.3f} mOhm, "
      f"{ra_amr/ra:.2f} of the CPW excess")
print(f"k_B T/E_F at 300 K = {const.k*300/e_f:.4f}")
print("OK")
```

Running it gives:

```
TESTS
mid-wall tilt, J*Delta/(hbar v)=8: integrated 0.06262, first order 0.06250
lost tracking, J*Delta/(hbar v)=0.5: integrated 0.15883, formula 0.15883
largest relative deviation, spiral Boltzmann vs formulas: 1.1e-03
CPW/CIW bracket, ratio 5, eta 1: numerical 1.7576, derived 1.7577, 3+10 form 6.7268
density matrix / formula: CIW 0.9997, CPW 0.9997
thin wall (Delta = 0.15 majority mean free path): numerical/local sum = 0.9994
EXAMPLE INPUTS (rough)
k_F = 10.0 nm^-1, J = 0.50 eV, Delta = 3.0 nm
rho0 = 15.0 uOhm cm, rho_dn/rho_up = 5.0, eta = 1, cross-section = 1000 nm^2
EXAMPLE RESULTS
E_F = 3.810 eV, v_F = 1.158e+06 m/s
rho_up = 18.0 uOhm cm, rho_dn = 90.0 uOhm cm
tau_up = 11.67 fs, tau_dn = 2.33 fs
mean free paths: up 13.52 nm, down 2.70 nm
equivalent linear width d = 14.80 nm
xi: peak 0.1270, equivalent linear wall 0.0809
contrast D = 3.200, bracket B = 1.7577
relative excess over d: CIW 0.418 %, CPW 0.735 %
CPW excess for eta = 0: 1.255 %, eta = -1: 1.775 %
CPW resistance-area product = 16.33 mOhm nm^2 x 1000
CPW resistance of one wall = 16.330 mOhm
NEGLECTED EFFECTS (factor on the excess unless stated)
finite J/E_F = 0.131: CIW 0.566, CPW 0.533
higher orders in xi at the wall centre: CIW 0.962, CPW 0.957
hbar/tau: up 0.056 eV, down 0.282 eV; 2J = 1.00 eV
lifetime broadening: CIW 0.972, CPW 0.978
probability of lost tracking at v_F = 1.7e-05
channel exchange, assumed 5.0 uOhm cm: CPW 0.937
Neel-wall AMR, assumed 1.0 %: 9.000 mOhm, 0.55 of the CPW excess
k_B T/E_F at 300 K = 0.0068
OK
```
